**Occupation derivative of the second-order energy and double-hybrid levels for an H4 chain**

The program tests that the derivative of the second-order energy $E_2$ with respect to an occupation $n_k$, taken at the integer occupations of the closed-shell reference with orbitals and orbital energies $e_p$ held fixed, equals the diagonal self-energy $\Sigma_{kk}(e_k)$. With a second-order fraction $c$, this defines the double-hybrid level $e_k+c\,\Sigma_{kk}(e_k)$. The equality is asserted for all eight spatial orbitals, with Hartree-Fock and with B2PLYP orbitals. For the frontier orbitals, the Hartree-Fock self-energy is also compared with second-order perturbation theory in the full determinant space for $N$ and $N\pm1$ electrons. Further assertions cover Janak's theorem, the splitting of the total slope into self-energy and response $R_k$, and the cubic scaling of $R_k$ with the interaction in Hartree-Fock. The output gives a B2PLYP ionization level of 11.81 eV, whereas the difference of self-consistent total energies is 13.87 eV. The response term changes the level by about 0.03 eV, so most of this gap reflects the curvature of the energy between integer electron numbers.

## Numerical verification

```python
"""
Result under test: for the second-order energy with occupations n_p,
  E2 = 1/4 sum n_p n_q (1-n_r)(1-n_s) |<pq||rs>|^2 / (e_p+e_q-e_r-e_s),
  p != q and r != s,
the derivative with respect to n_k at fixed orbitals and orbital energies e_p,
taken at the integer occupations of the closed-shell reference,
is the diagonal second-order self-energy Sigma_kk(omega) at omega = e_k.
A double hybrid with second-order fraction c then has the levels
  level_k = e_k + c * Sigma_kk(e_k).
The total derivative has a further response term R_k, from the change of
orbitals and orbital energies with n_k.
System: linear H4 chain, 6-31G basis. Hartree atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto, scf, dft, fci
from pyscf.fci import cistring

EV = physical_constants["Hartree energy in eV"][0]
SHORT, LONG = 1.5, 2.5
positions = np.cumsum([0.0, SHORT, LONG, SHORT])
mol = gto.M(atom=[("H", (0.0, 0.0, z)) for z in positions],
            unit="Bohr", basis="6-31g", verbose=0)
eri_ao = mol.intor("int2e")
norb = mol.nao_nr()
nocc = mol.nelectron // 2
HOMO, LUMO = nocc - 1, nocc


def transform(eri, c):
    return np.einsum("abcd,ap,bq,cr,ds->pqrs", eri, c, c, c, c, optimize=True)


def antisymmetrized(eri, c_up, c_down):
    """<pq||rs> over spin orbitals, all spin-up ones first."""
    chem = transform(eri, np.hstack([c_up, c_down]))
    spin = np.repeat([0, 1], norb)
    same = (spin[:, None] == spin[None, :]).astype(float)
    chem = chem * same[:, :, None, None] * same[None, None, :, :]
    phys = chem.transpose(0, 2, 1, 3)
    return phys - phys.transpose(0, 1, 3, 2)


def pair_energy(anti, e, n):
    """Second-order energy with fractional occupations, from its definition."""
    m = 1.0 - n
    weight = np.einsum("p,q,r,s->pqrs", n, n, m, m)
    gap = (e[:, None, None, None] + e[None, :, None, None]
           - e[None, None, :, None] - e[None, None, None, :])
    distinct = ~np.eye(len(n), dtype=bool)  # no orbital twice in a pair
    allowed = distinct[:, :, None, None] & distinct[None, None, :, :]
    active = allowed & (weight != 0.0)
    return 0.25 * np.sum(weight[active] * anti[active]**2 / gap[active])


def self_energy(k, omega, g, e):
    """Closed-shell Sigma_kk(omega) from spatial integrals g = (pq|rs)."""
    o, v = slice(0, nocc), slice(nocc, norb)
    eo, ev = e[o], e[v]
    p = g[k][v, o, v]
    p_gap = omega + eo[None, :, None] - ev[:, None, None] - ev[None, None, :]
    h = g[k][o, v, o]
    h_gap = omega + ev[None, :, None] - eo[:, None, None] - eo[None, None, :]
    return (np.sum(p * (2 * p - p.transpose(2, 1, 0)) / p_gap)
            + np.sum(h * (2 * h - h.transpose(2, 1, 0)) / h_gap))


def occupations(k=None, value=None):
    n = np.zeros(2 * norb)
    n[:nocc] = 1.0
    n[norb:norb + nocc] = 1.0
    if k is not None:
        n[k] = value
    return n


def frozen_slope(k, anti, e_spin):
    """Slope of E2 from inside [0,1]; three points are exact for a quadratic."""
    start, sign = (1.0, -1.0) if k < nocc else (0.0, 1.0)
    h = 0.25
    f = [pair_energy(anti, e_spin, occupations(k, start + sign * j * h))
         for j in range(3)]
    return sign * (-3 * f[0] + 4 * f[1] - f[2]) / (2 * h)


def backward_slope(f, h):
    """Slope at n=1 from values at n = 1, 1-h, 1-2h, 1-3h."""
    return (11 * f[0] - 18 * f[1] + 9 * f[2] - 2 * f[3]) / (6 * h)


# ---------- Hartree-Fock reference ----------
hf = scf.RHF(mol)
hf.conv_tol, hf.conv_tol_grad = 1e-13, 1e-9
hf.kernel()
assert hf.converged
e_hf, c_hf = hf.mo_energy, hf.mo_coeff
g_hf = transform(eri_ao, c_hf)
h_hf = c_hf.T @ hf.get_hcore() @ c_hf
anti_hf = antisymmetrized(eri_ao, c_hf, c_hf)
e_hf_spin = np.concatenate([e_hf, e_hf])
sigma_hf = np.array([self_energy(k, e_hf[k], g_hf, e_hf) for k in range(norb)])
slopes_hf = np.array([frozen_slope(k, anti_hf, e_hf_spin) for k in range(norb)])
dev_hf = np.max(np.abs(sigma_hf - slopes_hf) / (1 + np.abs(sigma_hf)))
assert dev_hf < 1e-9

# Quadratic dependence on n_k and the term with k on both sides
e2_full = pair_energy(anti_hf, e_hf_spin, occupations())
e2_hole = pair_energy(anti_hf, e_hf_spin, occupations(HOMO, 0.0))
direct = g_hf[HOMO, HOMO][:nocc, nocc:]
exchange = g_hf[HOMO][nocc:, :nocc, HOMO].T
c_term = np.sum((direct**2 + (direct - exchange)**2)
                / (e_hf[:nocc, None] - e_hf[None, nocc:]))
assert abs(slopes_hf[HOMO] - (e2_full - e2_hole - c_term)) < 1e-10


# ---------- Perturbation theory in the full determinant space ----------
def determinant_orders(n_up, n_down):
    """Energy through first order, and second-order energy, of the lowest
    determinant; zeroth-order operator: Fock operator of the neutral chain."""
    nelec = (n_up, n_down)
    up = e_hf[np.asarray(cistring.gen_occslst(range(norb), n_up))].sum(axis=1)
    down = e_hf[np.asarray(cistring.gen_occslst(range(norb), n_down))].sum(axis=1)
    zeroth = up[:, None] + down[None, :]
    vector = np.zeros(zeroth.shape)
    vector[0, 0] = 1.0
    h2 = fci.direct_spin1.absorb_h1e(h_hf, g_hf, norb, nelec, 0.5)
    image = fci.direct_spin1.contract_2e(h2, vector, norb, nelec)
    image = np.asarray(image).reshape(zeroth.shape)
    others = np.ones(zeroth.shape, dtype=bool)
    others[0, 0] = False
    second = -np.sum(image[others]**2 / (zeroth[others] - zeroth[0, 0]))
    return image[0, 0], second


first_n, second_n = determinant_orders(nocc, nocc)
first_cat, second_cat = determinant_orders(nocc - 1, nocc)
first_an, second_an = determinant_orders(nocc + 1, nocc)
assert abs(second_n - e2_full) < 1e-8
assert abs(first_n - first_cat - e_hf[HOMO]) < 1e-8
assert abs(first_an - first_n - e_hf[LUMO]) < 1e-8
assert abs(second_n - second_cat - sigma_hf[HOMO]) < 1e-8
assert abs(second_an - second_n - sigma_hf[LUMO]) < 1e-8

fci_n = fci.direct_spin1.kernel(h_hf, g_hf, norb, (nocc, nocc))[0]
fci_cat = fci.direct_spin1.kernel(h_hf, g_hf, norb, (nocc - 1, nocc))[0]
ip_fci = fci_cat - fci_n


# ---------- Order of the response term in the scaled interaction ----------
def scaled_field(lam, n):
    """Hartree-Fock orbitals at HOMO occupation n, fluctuation scaled by lam."""
    ref = np.zeros(norb)
    ref[:nocc] = 1.0
    occ = [ref.copy(), ref.copy()]
    occ[0][HOMO] = n
    dens = [np.diag(x) for x in occ]
    for _ in range(1000):
        change = [d - np.diag(ref) for d in dens]
        coul = np.einsum("pqrs,rs->pq", g_hf, change[0] + change[1])
        sols = [np.linalg.eigh(np.diag(e_hf) + lam * (
            coul - np.einsum("prsq,rs->pq", g_hf, d))) for d in change]
        new = [(c * x) @ c.T for (_, c), x in zip(sols, occ)]
        err = max(np.max(np.abs(a - b)) for a, b in zip(new, dens))
        dens = new
        if err < 1e-12:
            return sols
    raise AssertionError("scaled field did not converge")


def scaled_response(lam, h=0.01):
    """R_k divided by lam^2."""
    values = []
    for j in range(4):
        n = 1.0 - j * h
        (ea, ca), (eb, cb) = scaled_field(lam, n)
        values.append(pair_energy(antisymmetrized(g_hf, ca, cb),
                                  np.concatenate([ea, eb]),
                                  occupations(HOMO, n)))
    return backward_slope(values, h) - sigma_hf[HOMO]


resp_1, resp_2 = scaled_response(0.01), scaled_response(0.02)
response_ratio = (0.02**2 * resp_2) / (0.01**2 * resp_1)
assert abs(response_ratio - 8.0) < 0.4
response_hf = scaled_response(1.0)

# ---------- Double hybrid B2PLYP ----------
AX, C2 = 0.53, 0.27
XC = f"{AX}*HF + {1 - AX:.2f}*B88, {1 - C2:.2f}*LYP"
grids = dft.gen_grid.Grids(mol)
grids.level = 2
grids.build()


def fractional_scf(n, guess):
    mf = dft.UKS(mol)
    mf.xc, mf.grids = XC, grids
    mf.small_rho_cutoff = 0.0
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 150
    occ = occupations(HOMO, n).reshape(2, norb)
    mf.get_occ = lambda *args, **kwargs: occ
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


STEP = 0.01
guess = np.array([hf.make_rdm1() / 2] * 2)
runs = []
for j in range(4):
    runs.append(fractional_scf(1.0 - j * STEP, guess))
    guess = np.asarray(runs[-1].make_rdm1())
cation = fractional_scf(0.0, guess)

antis = [antisymmetrized(eri_ao, *r.mo_coeff) for r in runs]
energies = [np.concatenate([r.mo_energy[0], r.mo_energy[1]]) for r in runs]
e_ks, c_ks = runs[0].mo_energy[0], runs[0].mo_coeff[0]
g_ks = transform(eri_ao, c_ks)
sigma_ks = np.array([self_energy(k, e_ks[k], g_ks, e_ks) for k in range(norb)])
slopes_ks = np.array([frozen_slope(k, antis[0], energies[0])
                      for k in range(norb)])
dev_ks = np.max(np.abs(sigma_ks - slopes_ks) / (1 + np.abs(sigma_ks)))
assert dev_ks < 1e-5  # limited by the residual spin asymmetry of the SCF

slope_scf = backward_slope([r.e_tot for r in runs], STEP)
assert abs(slope_scf - e_ks[HOMO]) < 1e-5

e2_path = [pair_energy(a, e, occupations(HOMO, 1.0 - j * STEP))
           for j, (a, e) in enumerate(zip(antis, energies))]
slope_e2 = backward_slope(e2_path, STEP)
response = backward_slope([pair_energy(a, e, occupations())
                           for a, e in zip(antis, energies)], STEP)
response_energy = backward_slope([pair_energy(antis[0], e, occupations())
                                  for e in energies], STEP)
assert abs(slope_e2 - sigma_ks[HOMO] - response) < 2e-5

level_homo = e_ks[HOMO] + C2 * sigma_ks[HOMO]
level_lumo = e_ks[LUMO] + C2 * sigma_ks[LUMO]
slope_total = slope_scf + C2 * slope_e2
root = brentq(lambda w: w - e_ks[HOMO] - C2 * self_energy(HOMO, w, g_ks, e_ks),
              e_ks[HOMO] - 0.1, e_ks[HOMO] + 0.1, xtol=1e-12)
e2_cation = pair_energy(antisymmetrized(eri_ao, *cation.mo_coeff),
                        np.concatenate([cation.mo_energy[0],
                                        cation.mo_energy[1]]),
                        occupations(HOMO, 0.0))
total_n = runs[0].e_tot + C2 * e2_path[0]
total_cat = cation.e_tot + C2 * e2_cation
ip_difference = total_cat - total_n


def show(label, value, unit="hartree", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("H4 chain, 6-31G; spacings", SHORT, LONG, SHORT, "bohr")
print("spatial orbitals:", norb, " electrons:", mol.nelectron)
print("-- Hartree-Fock orbitals --")
show("HOMO energy", e_hf[HOMO])
show("LUMO energy", e_hf[LUMO])
show("E2 of neutral chain", e2_full)
show("E2 formula, HOMO spin orbital emptied", e2_hole)
show("C_k for HOMO", c_term)
show("Sigma HOMO at its energy", sigma_hf[HOMO])
show("slope of E2, HOMO, frozen", slopes_hf[HOMO])
show("second order of E(N)-E(N-1)", second_n - second_cat)
show("Sigma LUMO at its energy", sigma_hf[LUMO])
show("second order of E(N+1)-E(N)", second_an - second_n)
print(f"largest scaled deviation, all orbitals: {dev_hf:.1e}")
show("Koopmans ionization energy", -e_hf[HOMO] * EV, "eV", 3)
show("second-order ionization energy", -(e_hf[HOMO] + sigma_hf[HOMO]) * EV, "eV", 3)
show("full CI ionization energy", ip_fci * EV, "eV", 3)
show("R_k ratio, lambda 0.02 to 0.01", response_ratio, "", 3)
show("R_k at lambda 1", response_hf)
print("-- B2PLYP --")
print("exact exchange fraction:", AX, " c:", C2)
show("HOMO energy e_k", e_ks[HOMO])
show("slope of SCF energy", slope_scf)
show("Sigma HOMO at e_k", sigma_ks[HOMO])
show("slope of E2, HOMO, frozen", slopes_ks[HOMO])
print(f"largest scaled deviation, all orbitals: {dev_ks:.1e}")
show("c times Sigma HOMO", C2 * sigma_ks[HOMO])
show("double-hybrid HOMO level", level_homo)
show("total slope of E2", slope_e2)
show("response R_k", response)
show("R_k from orbital energies alone", response_energy)
show("total slope of double-hybrid energy", slope_total)
show("root of frequency equation", root)
show("LUMO energy", e_ks[LUMO])
show("Sigma LUMO at its energy", sigma_ks[LUMO])
show("double-hybrid LUMO level", level_lumo)
show("total energy, neutral", total_n)
show("total energy, cation", total_cat)
show("ionization energy from orbital energy", -e_ks[HOMO] * EV, "eV", 3)
show("ionization energy from level", -level_homo, "hartree", 6)
show("ionization energy from level", -level_homo * EV, "eV", 3)
show("minus total slope", -slope_total * EV, "eV", 3)
show("ionization energy from total energies", ip_difference * EV, "eV", 3)
print("verified")
```

Printed output:

```
H4 chain, 6-31G; spacings 1.5 2.5 1.5 bohr
spatial orbitals: 8  electrons: 4
-- Hartree-Fock orbitals --
HOMO energy: -0.521757 hartree
LUMO energy: 0.193502 hartree
E2 of neutral chain: -0.036466 hartree
E2 formula, HOMO spin orbital emptied: -0.028725 hartree
C_k for HOMO: -0.017250 hartree
Sigma HOMO at its energy: 0.009508 hartree
slope of E2, HOMO, frozen: 0.009508 hartree
second order of E(N)-E(N-1): 0.009508 hartree
Sigma LUMO at its energy: -0.010376 hartree
second order of E(N+1)-E(N): -0.010376 hartree
largest scaled deviation, all orbitals: 1.0e-14
Koopmans ionization energy: 14.198 eV
second-order ionization energy: 13.939 eV
full CI ionization energy: 14.010 eV
R_k ratio, lambda 0.02 to 0.01: 8.001
R_k at lambda 1: 0.004530 hartree
-- B2PLYP --
exact exchange fraction: 0.53  c: 0.27
HOMO energy e_k: -0.437210 hartree
slope of SCF energy: -0.437210 hartree
Sigma HOMO at e_k: 0.011965 hartree
slope of E2, HOMO, frozen: 0.011965 hartree
largest scaled deviation, all orbitals: 1.7e-13
c times Sigma HOMO: 0.003231 hartree
double-hybrid HOMO level: -0.433980 hartree
total slope of E2: 0.016389 hartree
response R_k: 0.004424 hartree
R_k from orbital energies alone: 0.000561 hartree
total slope of double-hybrid energy: -0.432785 hartree
root of frequency equation: -0.434025 hartree
LUMO energy: 0.108544 hartree
Sigma LUMO at its energy: -0.012306 hartree
double-hybrid LUMO level: 0.105221 hartree
total energy, neutral: -2.305799 hartree
total energy, cation: -1.796101 hartree
ionization energy from orbital energy: 11.897 eV
ionization energy from level: 0.433980 hartree
ionization energy from level: 11.809 eV
minus total slope: 11.777 eV
ionization energy from total energies: 13.870 eV
verified
```
